Work function of degenerate n-type polysilicon: Joyce-Dixon versus Boltzmann

**Question**

I need the work function of an n-type polysilicon gate with 1×10²⁰ cm⁻³ active donors at 300 K, neglecting band-gap narrowing. With Boltzmann statistics I write n = N_c exp[(E_F − E_c)/kT] and solve for E_F. Since n is larger than N_c, this puts the Fermi level above the conduction-band edge, where I no longer trust the formula I used to find it.

I was told to use the Joyce-Dixon expansion, a logarithm plus powers of n/N_c. Three things stop me. I don't know where its coefficients come from. It seems to be a low-density expansion, yet my n/N_c is above 3. And I can't tell whether the correction should raise or lower the work function. How is this done properly, and how wrong is Boltzmann here?

**Answer**

Start with the sign convention. The work function W is the energy needed to take an electron from the Fermi level to the vacuum level just outside, and the electron affinity χ is measured from the band edge:

W = E_vac − E_F,  χ = E_vac − E_c.

Subtracting, with η = (E_F − E_c)/kT,

W = χ − kT η.

A higher Fermi level therefore means a smaller work function. This assumes flat bands up to the surface. The task is to find η from the density. All donors are active, so n = N_D; for a gap of 1.12 eV and a valence-band density-of-states mass of about one electron mass, the hole-to-electron ratio is about 3×10⁻²¹, and holes can be dropped. I use atomic units in the algebra (ħ = m_e = e = 1).

**Counting the electrons**

Silicon has six equivalent conduction valleys. Measured from its own minimum, each has the energy

E = k_x²/(2m_t) + k_y²/(2m_t) + k_z²/(2m_l).

With two spins and six valleys,

n = 12 ∫ d³k/(2π)³ · 1/(1 + e^(E/kT − η)).

Set k_i = √(2m_i kT) s_i. The ellipsoid becomes a sphere, E/kT = s², and

d³k = (2kT)^(3/2) (m_l m_t²)^(1/2) d³s.

Let x = s². Then d³s = 4πs² ds = 2π√x dx, so

n = 12 (m_l m_t²)^(1/2) (2kT)^(3/2)/(4π²) · ∫₀^∞ √x dx/(1 + e^(x−η)).

Define a normalized integral and collect the constants:

F(η) = (2/√π) ∫₀^∞ √x dx/(1 + e^(x−η)),

N_c = 12 (m_l m_t²)^(1/2) (kT/2π)^(3/2),

u ≡ n/N_c = F(η).

The constants agree because (2^(3/2)/(4π²))·(√π/2) = (2π)^(−3/2). The problem is now to invert u = F(η).

**The series in the fugacity**

Let z = e^η. For z < 1 the occupation is a geometric series:

1/(1 + e^x/z) = z e^(−x)/(1 + z e^(−x)) = z e^(−x) − z² e^(−2x) + z³ e^(−3x) − …

Since ∫₀^∞ √x e^(−jx) dx = (√π/2) j^(−3/2), integrating term by term gives

u = z − a z² + b z³ − c z⁴ + d z⁵ − …,

a = 2^(−3/2), b = 3^(−3/2), c = 4^(−3/2), d = 5^(−3/2).

Keeping the first term gives u = z, or η = ln u. That is Boltzmann statistics. The remaining terms come from the "1" in the Fermi denominator, which keeps the occupation of a state below one.

**Where the coefficients come from**

At small u, z is close to u, so write

η = ln z = ln u + A₁u + A₂u² + A₃u³ + A₄u⁴ + …

Differentiate ln(z/u) with respect to u. The coefficient of u^(m−1) is mA_m, and a small contour around the origin picks it out:

mA_m = (1/2πi) ∮ du u^(−m) d[ln(z/u)]/du.

Near the origin u ≈ z, so z can be the integration variable instead:

mA_m = (1/2πi) ∮ dz u^(−m) [1/z − u′(z)/u].

The second term is u^(−m−1)u′ = −(1/m) d(u^(−m))/dz. It is a total derivative of a single-valued function and integrates to zero. The first term gives the z⁰ coefficient of u^(−m). Hence

A_m = (1/m) × coefficient of z^m in (z/u)^m.

Now write u/z = 1 − X, where

X = az − bz² + cz³ − dz⁴,
X² = a²z² − 2abz³ + (b² + 2ac)z⁴,
X³ = a³z³ − 3a²bz⁴,
X⁴ = a⁴z⁴,

up to order z⁴. The binomial expansions needed are

(1−X)⁻¹ = 1 + X + …
(1−X)⁻² = 1 + 2X + 3X² + …
(1−X)⁻³ = 1 + 3X + 6X² + 10X³ + …
(1−X)⁻⁴ = 1 + 4X + 10X² + 20X³ + 35X⁴ + …

Reading off the coefficient of z^m and dividing by m gives

A₁ = a = 0.353553
A₂ = (−2b + 3a²)/2 = −4.95009×10⁻³
A₃ = (3c − 12ab + 10a³)/3 = 1.48386×10⁻⁴
A₄ = (−4d + 10b² + 20ac − 60a²b + 35a⁴)/4 = −4.42563×10⁻⁶

These are the Joyce-Dixon coefficients. They follow from the parabolic bands and Fermi statistics; nothing is fitted.

**The numbers for your gate**

I take rough typical silicon values: χ = 4.05 eV, m_l = 0.92 and m_t = 0.19. At 300 K, kT = 0.02585 eV and

N_c = 2.744×10¹⁹ cm⁻³,
u = 10²⁰/(2.744×10¹⁹) = 3.644.

The terms are

ln u = 1.2932
A₁u = 1.2885
A₂u² = −0.0657
A₃u³ = 0.0072
A₄u⁴ = −0.0008

and their sum is η = 2.5224. The first correction is as large as the logarithm itself, but the later ones fall quickly. The Fermi level lies kTη = 0.0652 eV above the band edge, so

W = 4.05 − 0.0652 = 3.985 eV (0.1464 hartree).

With Boltzmann statistics,

W_B = 4.05 − 0.02585 × 1.2932 = 4.017 eV.

Boltzmann statistics make the work function too large by 0.032 eV, relative to Fermi-Dirac statistics in the same bands. The affinity cancels from this difference, so the difference is better determined than either work function: an error in χ passes straight into both of them. The difference still depends on N_c and on the band shape: it falls to 0.027 eV for N_c = 3.2×10¹⁹ cm⁻³, and to 0.029 eV with the nonparabolic bands described below.

**Is the expansion allowed at u = 3.6?**

Your worry does apply to the fugacity series. Here z = e^2.522 = 12.5, and the terms z^j/j^(3/2) grow without limit. That series cannot be summed directly.

The inverted series is a different series, in a different variable, and must be judged separately. I haven't proved its radius of convergence. What can be done is to solve F(η) = u numerically at your density and compare. The errors in η are 6.3×10⁻⁵ with four correction terms and 3.2×10⁻⁸ with eight. With twenty, no difference is left in double-precision arithmetic. Four terms therefore cost about 2×10⁻⁶ eV here, far less than the uncertainty of the material parameters.

A second test goes back to the k-space integral. Summing the Fermi occupation over a grid of 81 points per axis, with the anisotropic masses and the Joyce-Dixon Fermi level, returns 9.9997×10¹⁹ cm⁻³. The requested density was 10²⁰ cm⁻³.

**Why the work function goes down**

At the band bottom the Fermi occupation is z/(1 + z) = 12.46/13.46 = 0.93, so those states are nearly full. Further electrons have to go higher in energy, which raises E_F and lowers W.

Boltzmann statistics have no such limit. At their own Fermi level they assign e^(ln u) = u = 3.6 electrons to each state at the band bottom, where at most one is allowed. Put the other way round, the Boltzmann formula evaluated at the Joyce-Dixon Fermi level would give N_c z = 3.4×10²⁰ cm⁻³, more than three times the actual density.

**Low and high density**

For u ≪ 1 the leading error of Boltzmann statistics is

W_B − W ≈ kT A₁u = kT n/(2^(3/2) N_c).

It is linear in the density. With the temperature, masses and affinity held fixed, the work functions in eV are:

n = 10¹⁸ cm⁻³: 4.1353 (Joyce-Dixon), 4.1356 (Boltzmann)
n = 10¹⁹ cm⁻³: 4.0728 and 4.0761
n = 10²⁰ cm⁻³: 3.9848 and 4.0166
n = 3×10²⁰ cm⁻³: 3.9002 and 3.9882

The first two differences, 0.0003 and 0.0033 eV, show the linear law.

In the opposite limit, η ≫ 1, states are full up to x = η and empty above. Then

u ≈ (2/√π) ∫₀^η √x dx = 4η^(3/2)/(3√π),

η ≈ (3√π u/4)^(2/3).

For your u this would give about 2.9 instead of 2.52, so your gate is degenerate but not yet in the cold-metal limit. The limit also shows that the four-term formula must fail at high enough density. The true η keeps growing as u^(2/3), whereas a polynomial with negative A₄ eventually turns downward. At 3×10²⁰ cm⁻³ direct inversion gives 3.8998 eV, so the four-term error is still just 0.0004 eV. The error grows quickly beyond this density, so for heavier doping invert the integral numerically.

The expansion also gives the sensitivity to the active density:

dη/d(ln u) = 1 + A₁u + 2A₂u² + 3A₃u³ + 4A₄u⁴ ≈ 2.18.

A 10% increase in n lowers W by about 0.005 eV, roughly twice what Boltzmann statistics would predict.

**How large is the neglected gap narrowing?**

You asked to neglect it, but its size decides how to read the answer. Only the part that shifts the conduction band and the Fermi level matters for W, so the shift of the valence band is not estimated. Electrons of like spin in the same valley avoid each other, which lowers their energy by exchange. For an isotropic valley of mean mass m = (m_l m_t²)^(1/3) = 0.321 and permittivity ε = 11.7, the first-order shift of a state is

Σ(k) = −∫ d³q/(2π)³ · 4πf(q)/(ε|k − q|²).

The angular integral is

∫₋₁¹ dμ/(k² + q² − 2kqμ) = (1/kq) ln|(k+q)/(k−q)|,

so

Σ(k) = −(1/(πεk)) ∫₀^∞ q f(q) ln|(k+q)/(k−q)| dq.

At fixed density the Fermi level moves by the average of Σ over the states whose occupation can change, that is, with weight k²(−∂f/∂E). Use ∂f/∂E = (m/k) ∂f/∂k and define J = ∫₀^∞ f dk. The normalization is

−m ∫ k (∂f/∂k) dk = mJ.

The weighted sum of Σ is

(m/(πε)) ∫dk (∂f/∂k) ∫dq q f(q) ln|(k+q)/(k−q)|.

Integrate by parts over k; the boundary terms vanish. The derivative of the logarithm is 2q/(q² − k²), so the sum becomes

−(m/(πε)) ∬ f(k)f(q) · 2q²/(q² − k²) dk dq,

as a principal value with a symmetric strip around k = q removed. Exchange the names k and q and take the mean of the two forms. Since q²/(q² − k²) + k²/(k² − q²) = 1, the fraction 2q²/(q² − k²) may be replaced by 1. The sum is −mJ²/(πε), and

δE_F = −J/(πε) = −0.027 eV.

For the actual ellipsoidal valleys the angular average of the Coulomb term reduces this by about 5%, to −0.026 eV.

This raises W by 0.027 eV, nearly cancelling the lowering by 0.032 eV that Fermi statistics produced. This near-cancellation is an accident of the density and does not justify the Boltzmann formula. In the degenerate limit the statistical term grows as n^(2/3), while J approaches the Fermi wavevector and grows only as n^(1/3). The further terms estimated below are not part of this balance either.

The donors also attract the electrons. Their average charge is cancelled by that of the electrons, leaving the fluctuations. If the electrons screen linearly, the potential energy near one donor is

v(q) = −4π/[ε(q² + κ²)], κ² = (4π/ε) dn/dE_F.

For randomly placed donors the squared potentials add. Second-order perturbation theory at the band bottom, with intermediate energy q²/2m, gives

ΔE = −N_D ∫ d³q/(2π)³ · v(q)² · 2m/q²
 = −(16mN_D/ε²) ∫₀^∞ dq/(q² + κ²)².

Setting q = κ tan θ makes the integral π/(4κ³), so

ΔE = −4πmN_D/(ε²κ³) = −0.018 eV.

This is the shift of the band bottom; I haven't averaged it to get the shift of E_F. It is a rough size as well, because the screening length 1/κ = 0.60 nm is shorter than the mean donor spacing N_D^(−1/3) ≈ 2.2 nm. A sphere of radius 1/κ holds about 0.09 electron, so a smooth linear screening cloud is a crude picture. Repeated scattering from the same donor, which second order leaves out, is not small here either. Electron correlation is not derived here; a random-phase estimate for six valleys at zero temperature lowers E_F by roughly a further 0.016 eV.

**Smaller corrections**

The bands are not quite parabolic. Replacing E by E(1 + αE) = k²/(2m), with a rough α of 0.5 per eV, changes the number of states per energy interval from √E to √[E(1 + αE)] (1 + 2αE), apart from a constant. There are more states at a given energy, so the same electrons fit below a lower Fermi level. E_F drops by 0.004 eV.

At 400 K, with n, χ and the masses held fixed, W rises from 3.985 to 3.992 eV. The temperature dependence of χ itself is not in that number.

**What this means for a real gate**

A density near 10²⁰ cm⁻³ and an affinity near 4 eV are realistic round figures for heavily doped n-type polysilicon. The result, slightly below 4 eV, is the bulk value for this model without narrowing, and the third decimal serves for comparing statistics rather than for predicting a measurement. The neglected terms together outweigh the statistical correction: exchange and nonparabolicity alone bring W to about 4.02 eV, and donor attraction and correlation push it the same way, to roughly 4.04 eV. Grain boundaries are left out, and so is any change of the surface dipole from the one already contained in χ. On a high-k oxide such as hafnium oxide, bonding and charge at the interface can shift the effective work function by a few tenths of an eV, as a rough size. That is much more than the 0.032 eV discussed here.

A biased gate adds another effect. In an n-channel transistor in inversion, the field pushes electrons in the gate away from the oxide. Let ψ be the upward band bending, so that locally n(ψ) = N_c F(η − ψ/kT). Poisson's equation is

ψ″ = (4π/ε)[N_D − n(ψ)].

Multiply by ψ′ and integrate from the neutral interior, where ψ and ψ′ vanish:

½ψ′² = (4π/ε) ∫₀^ψ [N_D − n(φ)] dφ.

For 5 MV/cm in SiO₂, continuity of displacement gives 5 × 3.9/11.7 = 1.67 MV/cm at the silicon surface. If the electrons in the depleted layer are ignored, the bending is εψ′²/(8πN_D) = 0.090 eV. With Fermi-Dirac electrons kept, it is 0.131 eV. The second value is larger because the remaining electrons cancel part of the donor charge, so more bending is needed to support the same field.

In this local picture, an extra 0.13 V appears across the gate at that bias. That is only a rough size. The formula for n(ψ) treats each point as if it were bulk silicon, but the depleted layer is about 1 nm thick while the electron wavelength is several nm. The wavefunctions are also strongly suppressed at the oxide, which the formula ignores. A device prediction needs the Schrödinger and Poisson equations solved together. The suppression also leaves a dipole at the interface when no field is applied. For a hard wall at this doping it puts the band edge at the oxide about 0.13 to 0.15 eV below its interior value, and the bending at 1.67 MV/cm becomes about 0.09 eV relative to the interior, or about 0.22 eV relative to zero field; a finite barrier would soften these figures. The bias-dependent drop should be kept apart from the work function, which belongs to the neutral interior, but the flat-band voltage contains both the work function and this zero-field dipole. The numerical output below lists the main values used here.

Numbers as computed

```
Active donor density: 1.0e+20 cm^-3
Temperature: 300 K; kT = 0.02585 eV
Electron affinity (rough): 4.05 eV
Masses (rough): m_l = 0.92, m_t = 0.19 electron masses
Nc: 2.7439e+19 cm^-3
u = n/Nc: 3.6444 (no unit)
A1 = 3.535534e-01; term A1 u^1 = 1.288499 (no unit)
A2 = -4.950090e-03; term A2 u^2 = -0.065746 (no unit)
A3 = 1.483858e-04; term A3 u^3 = 0.007183 (no unit)
A4 = -4.425630e-06; term A4 u^4 = -0.000781 (no unit)
ln u (Boltzmann eta): 1.29320 (no unit)
Joyce-Dixon eta: 2.52235 (no unit)
Directly inverted eta: 2.52242 (no unit)
Fugacity z = exp(eta): 12.459 (no unit)
Error in eta with 4 terms: 6.3e-05 (no unit)
Error in eta with 8 terms: 3.2e-08 (no unit)
Error in eta with 20 terms: 0.0e+00 (no unit)
E_F - E_c, Joyce-Dixon: 0.06521 eV
E_F - E_c, Boltzmann: 0.03343 eV
Work function, Joyce-Dixon: 3.9848 eV = 0.146438 hartree
Work function, direct inversion: 3.9848 eV
Work function, Boltzmann: 4.0166 eV
Boltzmann minus Joyce-Dixon: 0.03178 eV
k-grid density at Joyce-Dixon E_F: 9.99971e+19 cm^-3
Boltzmann density at same E_F: 3.418e+20 cm^-3
Table: n (cm^-3), W Joyce-Dixon, W direct, W Boltzmann (eV)
  1e+18  4.1353  4.1353  4.1356
  1e+19  4.0728  4.0728  4.0761
  1e+20  3.9848  3.9848  4.0166
  3e+20  3.9002  3.8998  3.9882
Relative permittivities (rough): Si 11.7, SiO2 3.9
Isotropic mean mass: 0.3214 electron masses
Exchange shift of E_F: -0.0272 eV
Screening length: 0.603 nm
Donor shift of band bottom: -0.0176 eV
Nonparabolic shift of E_F: -0.0041 eV (alpha = 0.5 per eV)
Work function at 400 K: 3.9923 eV
Oxide field for depletion estimate: 5.0 MV/cm
Gate band bending, Fermi-Dirac: 0.1307 eV
Gate band bending, full-depletion formula: 0.0898 eV
Hole to electron ratio, rough (gap 1.12 eV): 3.1e-21 (no unit)
```
